# Joule heating of a phase-change memory cell during a read: test program

```python
# Result under test: a memory cell read at fixed voltage V warms in steady state by
#     dT = Rth * V**2 / R
# R: electrical resistance of the cell; Rth: thermal resistance to ambient.
# With V = 0.1 V and Rth = 5 K/uW: 5 K at 10 kohm (set), 0.05 K at 1 Mohm (reset).
# Independent road: potential and heat equations solved on a grid for a pillar cell
# whose ends are held at ambient temperature and whose side wall loses no heat.
# The pillar also sizes effects that the one-line estimate leaves out.
# Internal quantities are in SI units, except activation energies, which are in eV;
# material parameters are rough values.
import numpy as np
from scipy.constants import e, k as k_boltzmann
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

# Inputs of the estimate
v_read = 0.1
r_thermal = 5e6
r_set, r_reset = 1e4, 1e6
t_room, t_hot = 300.0, 358.15

# Rough parameters of a confined pillar cell
length, diameter, plug = 50e-9, 50e-9, 20e-9
area = np.pi * diameter**2 / 4
kappa_amorphous = 0.2
heat_capacity = 1.3e6
seebeck_step = 0.9e-3
activation_set, activation_reset = 0.03, 0.30
trap_spacing = 5e-9
r_series = 1e3
pulse = 50e-9
melt_rise = 600.0

# The estimate
p_set, p_reset = v_read**2 / r_set, v_read**2 / r_reset
rise_set, rise_reset = r_thermal * p_set, r_thermal * p_reset

# Grid: cell faces coincide with the faces of the amorphous plug
n = 500
dx = length / n
first = round((length - plug) / 2 / dx)
last = n - first
kappa = length / (8 * area * r_thermal)


def face_conductances(conductivity):
    half = dx / (2 * conductivity * area)
    g = np.empty(n + 1)
    g[0], g[-1] = 1 / half[0], 1 / half[-1]
    g[1:-1] = 1 / (half[:-1] + half[1:])
    return g


def solve_profile(conductivity, source, left_value=0.0):
    """Steady conduction; right end at zero, left end at left_value."""
    g = face_conductances(conductivity)
    rhs = source.copy()
    rhs[0] += g[0] * left_value
    band = np.zeros((3, n))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:]
    band[2, :-1] = -g[1:-1]
    return solve_banded((1, 1), band, rhs)


def joule_heat(resistivity, voltage):
    """Current and heat per grid cell from the solved potential."""
    sigma = 1 / resistivity
    potential = solve_profile(sigma, np.zeros(n), voltage)
    current = face_conductances(sigma)[-1] * potential[-1]
    return current, current**2 * resistivity * dx / area


def add_peltier(heat, current, temperature):
    """Heat released at one plug face and absorbed at the other."""
    q = seebeck_step * temperature * current
    total = heat.copy()
    total[first - 1:first + 1] += q / 2
    total[last - 1:last + 1] -= q / 2
    return total, q


# Uniform pillar: both states with the same heat distribution
kappa_uniform = np.full(n, kappa)
rho_set = r_set * area / length
for resistance, rise in ((r_set, rise_set), (r_reset, rise_reset)):
    rho = np.full(n, resistance * area / length)
    current, heat = joule_heat(rho, v_read)
    assert abs(heat.sum() / (v_read * current) - 1) < 1e-6
    peak = solve_profile(kappa_uniform, heat).max()
    assert abs(peak / rise - 1) < 1e-4
    if resistance == r_set:
        grid_set = peak
    else:
        grid_reset = peak

# Reset state with a resistive, poorly heat-conducting plug
r_plug = r_reset - r_set * (length - plug) / length
rho_plug = r_plug * area / plug
rho_real = np.full(n, rho_set)
rho_real[first:last] = rho_plug
kappa_real = np.full(n, kappa)
kappa_real[first:last] = kappa_amorphous
i_plug, heat_plug = joule_heat(rho_real, v_read)
assert abs(i_plug * r_reset / v_read - 1) < 1e-6
peak_plug = solve_profile(kappa_real, heat_plug).max()
leg = (length - plug) / (2 * kappa * area)
half_plug = plug / (2 * kappa_amorphous * area)
# The formula puts all heat in the plug; the legs really take 0.6 percent
assert abs(peak_plug / (p_reset * (leg / 2 + half_plug / 4)) - 1) < 0.01

# Peltier heat at the plug faces
heat_peltier, q_peltier = add_peltier(heat_plug, i_plug, t_room)
peak_peltier = solve_profile(kappa_real, heat_peltier).max()
face_formula = q_peltier * leg * half_plug / (leg + half_plug) + p_reset * leg / 2
# Grid spreads the face source over two cells, an error below one percent
assert abs(peak_peltier / face_formula - 1) < 0.02
assert abs(heat_peltier.sum() / heat_plug.sum() - 1) < 1e-9

# Same reset cell at the upper temperature of use, Seebeck step kept at its room value;
# a step that falls on heating, as in an activated conductor, gives a lower peak
k_ev = k_boltzmann / e
rho_hot = rho_real.copy()
rho_hot[first:last] *= np.exp(activation_reset / k_ev * (1 / t_hot - 1 / t_room))
i_hot, heat_hot = joule_heat(rho_hot, v_read)
r_hot = v_read / i_hot
rise_hot = r_thermal * v_read**2 / r_hot
peak_hot = solve_profile(kappa_real, add_peltier(heat_hot, i_hot, t_hot)[0]).max()


# Thermal modes and the state reached at the end of the read pulse
def thermal_modes(conductivity):
    g = face_conductances(conductivity)
    c_cell = heat_capacity * area * dx
    rates, modes = eigh_tridiagonal((g[:-1] + g[1:]) / c_cell, -g[1:-1] / c_cell)
    return rates, modes, c_cell


tau_set = 1 / thermal_modes(kappa_uniform)[0][0]
assert abs(tau_set / (heat_capacity * length**2 / (np.pi**2 * kappa)) - 1) < 1e-3
rates, modes, c_cell = thermal_modes(kappa_real)
tau_reset = 1 / rates[0]
growth = (1 - np.exp(-rates * pulse)) / rates
end_of_pulse = modes @ (growth * (modes.T @ (heat_plug / c_cell)))
assert abs(end_of_pulse.max() / peak_plug - 1) < 1e-6


# Feedback of warming on an activated resistance, whole cell taken at the peak rise;
# for the uniform set pillar, with its cooler ends, this is an upper estimate
def with_feedback(rise, activation):
    def balance(d):
        gain = np.exp(activation / k_ev * (1 / t_room - 1 / (t_room + d)))
        return d - rise * gain
    solution = brentq(balance, 0.0, 2 * rise, xtol=1e-14)
    first_order = activation * rise / (k_ev * t_room**2)
    assert abs((solution / rise - 1) / first_order - 1) < 0.05
    return solution


feedback_set = with_feedback(rise_set, activation_set)
feedback_reset = with_feedback(rise_reset, activation_reset)

# Series resistance: find the cell voltage from the circuit, then heat the pillar
rho = np.full(n, rho_set)
v_cell = brentq(lambda v: v + r_series * joule_heat(rho, v)[0] - v_read, 0, v_read)
rise_series = solve_profile(kappa_uniform, joule_heat(rho, v_cell)[1]).max()
assert abs(rise_series / (rise_set * (r_set / (r_set + r_series))**2) - 1) < 1e-3


# Field-assisted hopping: forward minus backward rate, relative to low field
def hopping_current(v):
    x = e * v * trap_spacing / (2 * k_boltzmann * t_room * plug)
    return np.exp(x) - np.exp(-x), x


low_v = 1e-4
forward, x_field = hopping_current(v_read)
field_gain = (forward / v_read) / (hopping_current(low_v)[0] / low_v)
assert abs(field_gain / (np.sinh(x_field) / x_field) - 1) < 1e-5

# Power and voltage for a melting-size rise, at constant set resistance
p_melt = melt_rise / r_thermal
v_melt = np.sqrt(p_melt * r_set)
melt_grid = solve_profile(kappa_uniform, joule_heat(rho, v_melt)[1]).max()
assert abs(melt_grid / melt_rise - 1) < 1e-4


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("read voltage", v_read, "V")
show("thermal resistance", r_thermal * 1e-6, "K/uW")
show("set resistance", r_set * 1e-3, "kohm")
show("reset resistance", r_reset * 1e-6, "Mohm")
show("set current", v_read / r_set * 1e6, "uA")
show("reset current", v_read / r_reset * 1e6, "uA")
show("set power", p_set * 1e6, "uW")
show("reset power", p_reset * 1e6, "uW")
show("set warming, estimate", rise_set, "K")
show("reset warming, estimate", rise_reset, "K")
show("ratio of warmings", rise_set / rise_reset, "(no unit)")
show("set warming, uniform pillar on grid", grid_set, "K", 5)
show("reset warming, uniform pillar on grid", grid_reset, "K", 5)
show("pillar length", length * 1e9, "nm")
show("pillar diameter", diameter * 1e9, "nm")
show("amorphous plug length", plug * 1e9, "nm")
show("pillar conductivity giving this Rth", kappa, "W/(m K)", 3)
show("plug thermal conductivity (rough)", kappa_amorphous, "W/(m K)")
show("set resistivity implied", rho_set * 100, "ohm cm", 3)
show("plug resistivity implied", rho_plug * 100, "ohm cm", 3)
show("reset peak, heat in plug, no Peltier", peak_plug, "K", 3)
show("Seebeck step at plug face (rough)", seebeck_step * 1e3, "mV/K")
show("Peltier heat at one plug face", q_peltier * 1e6, "uW", 3)
show("reset peak, heat in plug, with Peltier", peak_peltier, "K", 3)
show("room temperature", t_room, "K")
show("upper temperature of use", t_hot, "K", 5)
show("reset resistance at upper temperature", r_hot * 1e-3, "kohm", 3)
show("reset warming there, estimate", rise_hot, "K", 3)
show("reset peak there, plug and Peltier", peak_hot, "K", 3)
show("heat capacity (rough)", heat_capacity * 1e-6, "J/(cm3 K)")
show("thermal time, set", tau_set * 1e9, "ns", 3)
show("thermal time, reset with plug", tau_reset * 1e9, "ns", 3)
show("read pulse", pulse * 1e9, "ns")
show("activation energy, set (rough)", activation_set, "eV")
show("activation energy, reset (rough)", activation_reset, "eV")
show("set warming with resistance feedback, uniform temperature", feedback_set, "K")
show("reset warming with resistance feedback, uniform temperature", feedback_reset, "K")
show("series resistance (rough)", r_series * 1e-3, "kohm")
show("cell voltage in set with series resistance", v_cell, "V")
show("set warming with series resistance", rise_series, "K", 3)
show("field in plug", v_read / plug * 1e-8, "MV/cm", 3)
show("trap spacing (rough)", trap_spacing * 1e9, "nm")
show("hopping exponent x", x_field, "(no unit)", 3)
show("current gain from field", field_gain, "(no unit)")
show("melting-size rise (rough)", melt_rise, "K")
show("power for that rise", p_melt * 1e6, "uW")
show("voltage for that rise at set resistance", v_melt, "V", 3)
print("tests ok")
```

Output:

```
read voltage: 0.1 V
thermal resistance: 5 K/uW
set resistance: 10 kohm
reset resistance: 1 Mohm
set current: 10 uA
reset current: 0.1 uA
set power: 1 uW
reset power: 0.01 uW
set warming, estimate: 5 K
reset warming, estimate: 0.05 K
ratio of warmings: 100 (no unit)
set warming, uniform pillar on grid: 5 K
reset warming, uniform pillar on grid: 0.05 K
pillar length: 50 nm
pillar diameter: 50 nm
amorphous plug length: 20 nm
pillar conductivity giving this Rth: 0.637 W/(m K)
plug thermal conductivity (rough): 0.2 W/(m K)
set resistivity implied: 0.0393 ohm cm
plug resistivity implied: 9.76 ohm cm
reset peak, heat in plug, no Peltier: 0.123 K
Seebeck step at plug face (rough): 0.9 mV/K
Peltier heat at one plug face: 0.027 uW
reset peak, heat in plug, with Peltier: 0.28 K
room temperature: 300 K
upper temperature of use: 358.15 K
reset resistance at upper temperature: 157 kohm
reset warming there, estimate: 0.318 K
reset peak there, plug and Peltier: 2.05 K
heat capacity (rough): 1.3 J/(cm3 K)
thermal time, set: 0.517 ns
thermal time, reset with plug: 0.642 ns
read pulse: 50 ns
activation energy, set (rough): 0.03 eV
activation energy, reset (rough): 0.3 eV
set warming with resistance feedback, uniform temperature: 5.098 K
reset warming with resistance feedback, uniform temperature: 0.0501 K
series resistance (rough): 1 kohm
cell voltage in set with series resistance: 0.09091 V
set warming with series resistance: 4.13 K
field in plug: 0.05 MV/cm
trap spacing (rough): 5 nm
hopping exponent x: 0.484 (no unit)
current gain from field: 1.039 (no unit)
melting-size rise (rough): 600 K
power for that rise: 120 uW
voltage for that rise at set resistance: 1.1 V
tests ok
```
